# Two competing switching routes in a ferroelectric: when their rates match: a program that tests the result

```python
"""
Two thermally activated switching routes, k_i = nu_i exp(-E_i / kB T).
Result under test: the rates match only at
    T_match = (E2 - E1) / (kB ln(nu2 / nu1)),
where each rate is nu1 * (nu1 / nu2)**(E1 / (E2 - E1)).
E_i: barrier in eV; nu_i: prefactor in 1/s; T: temperature in K.
The program also sizes field, tunnelling and quantum vibration effects,
using rough values typical of ferroelectric hafnia.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.special import expit

KB = const.k / const.e          # eV/K
H = const.h / const.e           # eV s
E1, E2 = 0.6, 0.7               # eV
NU1, NU2 = 1.0e12, 1.0e14       # 1/s


def rate(barrier, prefactor, temperature):
    return prefactor * np.exp(-barrier / (KB * temperature))


def root_temperature(b1=E1, b2=E2, n1=NU1, n2=NU2, factor=None):
    """Numerical crossing of two rates; factor(T) multiplies k2/k1."""
    def log_ratio(temperature):
        extra = 1.0 if factor is None else factor(temperature)
        return np.log(extra * rate(b2, n2, temperature)
                      / rate(b1, n1, temperature))
    return brentq(log_ratio, 100.0, 2000.0, xtol=1e-10)


# Crossing temperature and common rate
log_prefactors = np.log(NU2 / NU1)
t_match = (E2 - E1) / (KB * log_prefactors)
t_root = root_temperature()
assert abs(t_match - t_root) < 1e-7
assert abs(t_match - 252.0) < 0.5
k_match = NU1 * (NU1 / NU2) ** (E1 / (E2 - E1))
for barrier, prefactor in ((E1, NU1), (E2, NU2)):
    assert np.isclose(k_match, rate(barrier, prefactor, t_root), rtol=1e-8)

# Order of the routes, and absence of a crossing for swapped prefactors
grid = np.geomspace(50.0, 1.0e5, 2000)
route2_faster = rate(E2, NU2, grid) > rate(E1, NU1, grid)
assert np.array_equal(route2_faster, grid > t_match)
assert np.all(rate(E2, NU1, grid) < rate(E1, NU2, grid))

# Branching from rate equations; apparent barrier from finite differences
temperatures = (200.0, t_match, 300.0, 358.0)
table = []
for temperature in temperatures:
    k1 = rate(E1, NU1, temperature)
    k2 = rate(E2, NU2, temperature)
    total = k1 + k2
    share = k2 / total
    generator = np.array([[-total, 0, 0], [k1, 0, 0], [k2, 0, 0]])
    final = expm(generator * (40.0 / total)) @ np.array([1.0, 0.0, 0.0])
    assert abs(final[2] - share) < 1e-9
    apparent = (k1 * E1 + k2 * E2) / total
    beta, step = 1.0 / (KB * temperature), 1e-3
    logs = [np.log(rate(E1, NU1, 1 / (KB * b)) + rate(E2, NU2, 1 / (KB * b)))
            for b in (beta - step, beta + step)]
    assert abs(-(logs[1] - logs[0]) / (2 * step) - apparent) < 1e-7
    table.append((temperature, k1, k2, share, apparent))
assert abs(table[1][3] - 0.5) < 1e-10
assert abs(table[1][4] - (E1 + E2) / 2) < 1e-10

# Sensitivity to the inputs
t_gap_up = root_temperature(b2=E2 + 0.01)
t_ratio_double = root_temperature(n2=2 * NU2)
t_ratio_half = root_temperature(n2=NU2 / 2)
assert np.isclose(t_gap_up / t_match, (E2 + 0.01 - E1) / (E2 - E1))
assert np.isclose(t_ratio_double / t_match,
                  log_prefactors / (log_prefactors + np.log(2)))

# Field effect: polarization times volume times field
polarization = 20.0             # uC/cm2
volume = 0.13                   # nm3
field = 1.0                     # MV/cm, held field and also its increase
field_work = (polarization * 1e-2) * (volume * 1e-27) * (field * 1e8) / const.e
t_field = root_temperature(b1=E1 - field_work, b2=E2 - field_work / 2)
t_field_equal = root_temperature(b1=E1 - field_work, b2=E2 - field_work)
assert abs(t_field_equal - t_match) < 1e-6
assert t_field > t_match
field_gain = np.exp(field_work / (KB * t_match))
reverse_ratio = np.exp(-2 * field_work / (KB * t_match))


# Tunnelling through a parabolic barrier
def tunnel_factor(frequency, temperature):
    x = H * frequency / (KB * temperature)
    assert x < 2 * np.pi
    return (x / 2) / np.sin(x / 2)


F_BARRIER1, F_BARRIER2 = 5.0e12, 10.0e12    # Hz
for frequency in (F_BARRIER1, F_BARRIER2):
    x = H * frequency / (KB * t_match)

    def transmitted(u):
        return np.exp(-u) * expit(2 * np.pi * u / x)
    average = (quad(transmitted, -E1 / (KB * t_match), 0)[0]
               + quad(transmitted, 0, 60)[0])
    assert np.isclose(average, tunnel_factor(frequency, t_match), rtol=1e-6)
tunnel1 = tunnel_factor(F_BARRIER1, t_match)
tunnel2 = tunnel_factor(F_BARRIER2, t_match)
t_tunnel = root_temperature(
    factor=lambda t: tunnel_factor(F_BARRIER2, t) / tunnel_factor(F_BARRIER1, t))


# Quantum over classical partition function of one saddle vibration
def vibration_factor(frequency, temperature):
    z = H * frequency / (KB * temperature)
    return (z / 2) / np.sinh(z / 2)


MODES = 4
F_STIFF = 10.0e12                            # Hz
f_soft = F_STIFF / (NU2 / NU1) ** (1 / MODES)
for frequency in (F_STIFF, f_soft):
    z = H * frequency / (KB * t_match)
    level_sum = np.exp(-z * (np.arange(400) + 0.5)).sum()
    assert np.isclose(level_sum * z, vibration_factor(frequency, t_match),
                      rtol=1e-10)


def vibration_ratio(temperature):
    return (vibration_factor(f_soft, temperature)
            / vibration_factor(F_STIFF, temperature)) ** MODES


t_vibration = root_temperature(factor=vibration_ratio)
t_quantum = root_temperature(
    factor=lambda t: vibration_ratio(t) * tunnel_factor(F_BARRIER2, t)
    / tunnel_factor(F_BARRIER1, t))
assert t_quantum < t_vibration < t_match
assert t_tunnel < t_match

# Barrier for a mean waiting time of ten years on route 1 at 300 K
ten_years = 10 * const.Julian_year
retention_barrier = KB * 300.0 * np.log(NU1 * ten_years)
assert np.isclose(rate(retention_barrier, NU1, 300.0) * ten_years, 1.0)

print(f"Barriers, routes 1 and 2: {E1:.1f}, {E2:.1f} eV")
print(f"Prefactors, routes 1 and 2: {NU1/1e12:.0f}, {NU2/1e12:.0f} THz")
print(f"Boltzmann constant: {KB:.6e} eV/K")
print(f"Barrier difference: {E2-E1:.3f} eV")
print(f"Log of prefactor ratio: {log_prefactors:.5f}")
print(f"Entropy difference: {KB*log_prefactors*1e3:.4f} meV/K")
print(f"Matching temperature, formula: {t_match:.2f} K")
print(f"Matching temperature, numerical root: {t_root:.2f} K")
print(f"Matching temperature: {t_match-const.zero_Celsius:.1f} deg C")
print(f"Thermal energy at match: {KB*t_match*1e3:.3f} meV")
print(f"Each rate at match: {k_match:.4f} 1/s")
for temperature, k1, k2, share, apparent in table:
    print(f"At {temperature:.2f} K: k1 = {k1:.4g} 1/s, k2 = {k2:.4g} 1/s")
    print(f"  k2/k1 = {k2/k1:.3f}, route-2 share = {share:.3f}")
    print(f"  apparent barrier = {apparent:.4f} eV")
print(f"Match if E2 is 0.01 eV higher: {t_gap_up:.1f} K")
print(f"Match if prefactor ratio doubles: {t_ratio_double:.1f} K")
print(f"Match if prefactor ratio halves: {t_ratio_half:.1f} K")
print(f"Rough polarization: {polarization:.0f} uC/cm2")
print(f"Rough switching volume: {volume:.2f} nm3")
print(f"Held field, and field increase: {field:.1f} MV/cm")
print(f"Barrier drop for the field increase: {field_work*1e3:.1f} meV")
print(f"Rate gain at match for that drop: {field_gain:.2f} times")
print(f"Match if route 2 drops half as much: {t_field:.1f} K")
print(f"Reverse/forward rate at held field: {reverse_ratio:.3f}")
print(f"Barrier frequencies: {F_BARRIER1/1e12:.0f}, {F_BARRIER2/1e12:.0f} THz")
print(f"Tunnelling factors at match: {tunnel1:.3f}, {tunnel2:.3f}")
print(f"Match with tunnelling: {t_tunnel:.1f} K")
print(f"Saddle modes considered: {MODES}")
print(f"Stiff and soft modes: {F_STIFF/1e12:.1f}, {f_soft/1e12:.2f} THz")
print(f"Vibration factor on k2/k1 at match: {vibration_ratio(t_match):.3f}")
print(f"Match with quantum vibrations: {t_vibration:.1f} K")
print(f"Match with both quantum effects: {t_quantum:.1f} K")
print(f"Barrier for ten years at 300 K, 1 THz: {retention_barrier:.2f} eV")
print("PASS")
```

Running it gives:

```
Barriers, routes 1 and 2: 0.6, 0.7 eV
Prefactors, routes 1 and 2: 1, 100 THz
Boltzmann constant: 8.617333e-05 eV/K
Barrier difference: 0.100 eV
Log of prefactor ratio: 4.60517
Entropy difference: 0.3968 meV/K
Matching temperature, formula: 251.99 K
Matching temperature, numerical root: 251.99 K
Matching temperature: -21.2 deg C
Thermal energy at match: 21.715 meV
Each rate at match: 1.0000 1/s
At 200.00 K: k1 = 0.0007597 1/s, k2 = 0.0002295 1/s
  k2/k1 = 0.302, route-2 share = 0.232
  apparent barrier = 0.6232 eV
At 251.99 K: k1 = 1 1/s, k2 = 1 1/s
  k2/k1 = 1.000, route-2 share = 0.500
  apparent barrier = 0.6500 eV
At 300.00 K: k1 = 83.26 1/s, k2 = 174 1/s
  k2/k1 = 2.090, route-2 share = 0.676
  apparent barrier = 0.6676 eV
At 358.00 K: k1 = 3576 1/s, k2 = 1.399e+04 1/s
  k2/k1 = 3.911, route-2 share = 0.796
  apparent barrier = 0.6796 eV
Match if E2 is 0.01 eV higher: 277.2 K
Match if prefactor ratio doubles: 219.0 K
Match if prefactor ratio halves: 296.6 K
Rough polarization: 20 uC/cm2
Rough switching volume: 0.13 nm3
Held field, and field increase: 1.0 MV/cm
Barrier drop for the field increase: 16.2 meV
Rate gain at match for that drop: 2.11 times
Match if route 2 drops half as much: 272.4 K
Reverse/forward rate at held field: 0.224
Barrier frequencies: 5, 10 THz
Tunnelling factors at match: 1.039, 1.169
Match with tunnelling: 245.3 K
Saddle modes considered: 4
Stiff and soft modes: 10.0, 3.16 THz
Vibration factor on k2/k1 at match: 1.694
Match with quantum vibrations: 219.2 K
Match with both quantum effects: 209.9 K
Barrier for ten years at 300 K, 1 THz: 1.22 eV
PASS
```
